# Why Extra Scattering Lowers the Wind Valence but Not the Wind Force: a numerical check

```python
"""
Result under test: in a free-electron metal the wind force on an impurity is
    F = -kF * S * j = Z * E,   Z = -n * S * L,   E = kF * j / (n * L)
so extra background scattering (smaller L) lowers |Z|, raises E, and leaves F
unchanged at fixed current density j.
kF: Fermi wave number, n: electron density, S: impurity transport cross-section,
L: total transport mean free path, E: electric field. Atomic units inside;
electron charge is -1. Negative force points along the electron flow.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn, eval_legendre

BOHR_M = const.physical_constants["atomic unit of length"][0]
BOHR_A = BOHR_M / const.angstrom
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
FIELD_SI = const.physical_constants["atomic unit of electric field"][0]
CURRENT_SI = const.physical_constants["atomic unit of current"][0] / BOHR_M**2
VELOCITY_SI = const.physical_constants["atomic unit of velocity"][0]
NM = 10.0 / BOHR_A                       # one nanometre in bohr

# Inputs: rough copper-like values and a model scatterer
density_A3 = 0.085
temperature = 373.0
clean_path_nm = 30.0
extra_paths_nm = [np.inf, 30.0, 15.0]
current_MA_cm2 = 1.0
radius_A = 1.3
direct_valence = 1.0

n = density_A3 * BOHR_A**3
kF = (3 * np.pi**2 * n) ** (1 / 3)
fermi_energy = kF**2 / 2
radius = radius_A / BOHR_A
j_SI = current_MA_cm2 * 1e10
j_target = j_SI / CURRENT_SI
ells = np.arange(11)


def phase_shifts(k, depth):
    """Phase shifts of an attractive square well, by matching at its edge."""
    q = np.sqrt(k**2 + 2 * depth)
    inside = spherical_jn(ells, q * radius)
    inside_slope = q * spherical_jn(ells, q * radius, derivative=True)
    top = (k * spherical_jn(ells, k * radius, derivative=True) * inside
           - spherical_jn(ells, k * radius) * inside_slope)
    bottom = (k * spherical_yn(ells, k * radius, derivative=True) * inside
              - spherical_yn(ells, k * radius) * inside_slope)
    return np.arctan(top / bottom)


def transport_cross_section(k, delta):
    terms = (ells[:-1] + 1) * np.sin(delta[:-1] - delta[1:]) ** 2
    return 4 * np.pi / k**2 * np.sum(terms)


def screening_charge(depth):
    return 2 / np.pi * np.sum((2 * ells + 1) * phase_shifts(kF, depth))


depth = brentq(lambda v: screening_charge(v) - 1.0, 1e-6, 0.4)
delta = phase_shifts(kF, depth)
S = transport_cross_section(kF, delta)

# Angular grid
mu, weight = np.polynomial.legendre.leggauss(40)
phi = 2 * np.pi * np.arange(80) / 80
sine = np.sqrt(1 - mu**2)
cos_between = (mu[:, None, None] * mu[None, :, None]
               + sine[:, None, None] * sine[None, :, None] * np.cos(phi))


def azimuth_integral(kernel):
    return 2 * np.pi * kernel(cos_between).mean(axis=2)


# Test: push by one electron state, from the potential gradient at the well edge
edge_wave = (np.cos(delta) * spherical_jn(ells, kF * radius)
             - np.sin(delta) * spherical_yn(ells, kF * radius))
psi = sum((2 * l + 1) * 1j**l * np.exp(1j * delta[l]) * edge_wave[l]
          * eval_legendre(l, mu) for l in ells)
gradient_push = (depth * radius**2 * 2 * np.pi
                 * np.sum(weight * mu * abs(psi) ** 2))
momentum_push = kF**2 * S
assert np.isclose(gradient_push, momentum_push, rtol=1e-6)


def differential_cross_section(c):
    amplitude = sum((2 * l + 1) * np.exp(1j * delta[l]) * np.sin(delta[l])
                    * eval_legendre(l, c) for l in ells) / kF
    return abs(amplitude) ** 2


impurity_kernel = azimuth_integral(differential_cross_section)


def current_density(g):
    """Electric current of a disturbance g(mu) of the Fermi sphere."""
    return -kF**2 / (2 * np.pi**2) * np.sum(weight * mu * g)


def summed_wind_force(g):
    """Sum of the individual momentum transfers to the impurity."""
    loss = np.sum(weight * impurity_kernel * (mu[:, None] - mu[None, :]), axis=1)
    return kF**3 / (2 * np.pi**2) * np.sum(weight * g * loss)


# Test: force per current does not depend on the shape of the disturbance
odd_shape = np.exp(1.5 * mu) - 2 * mu**3 + 0.7 * mu**2
shape_ratio = summed_wind_force(odd_shape) / current_density(odd_shape)
assert np.isclose(shape_ratio, -kF * S, rtol=1e-8)


def forward_shape(c):
    return 1 / (1.5 - c) ** 2


forward_norm = 2 * np.pi * np.sum(weight * forward_shape(mu) * (1 - mu))


def solve_boltzmann(clean_path, extra_path, field):
    """Isotropic clean scattering plus forward-peaked extra scattering."""
    def rate(c):
        return (1 / (4 * np.pi * clean_path)
                + forward_shape(c) / (forward_norm * extra_path))
    gain = azimuth_integral(rate) * weight
    collision = gain - np.diag(gain.sum(axis=1))
    return np.linalg.lstsq(collision, field * mu, rcond=1e-12)[0]


rows = []
first_field = None
for extra_nm in extra_paths_nm:
    unit_g = solve_boltzmann(clean_path_nm * NM, extra_nm * NM, 1.0)
    conductivity = current_density(unit_g)
    field = j_target / conductivity
    force = summed_wind_force(unit_g * field)
    valence = force / field
    path = 1 / (1 / (clean_path_nm * NM) + 1 / (extra_nm * NM))
    assert np.allclose(unit_g, -path * mu, rtol=1e-7, atol=1e-7 * path)
    assert np.isclose(field, kF * j_target / (n * path), rtol=1e-7)
    assert np.isclose(valence, -n * S * path, rtol=1e-7)
    assert np.isclose(force, -kF * S * j_target, rtol=1e-7)
    if first_field is None:
        first_field = field
    fixed_field_force = summed_wind_force(unit_g * first_field)
    rows.append((path, field, valence, force, fixed_field_force))

paths, fields, valences, forces, fixed_field_forces = np.array(rows).T
assert np.all(np.diff(abs(valences)) < 0) and np.all(np.diff(fields) > 0)
assert np.allclose(forces, forces[0], rtol=1e-7)
assert np.allclose(fixed_field_forces / forces[0], paths / paths[0], rtol=1e-7)

# Size of thermal smearing: paths constant in energy versus growing as energy^2
kT = const.k * temperature / const.e / HARTREE_EV
x = np.linspace(-30, 30, 2001)
energies = fermi_energy + kT * x
k_values = np.sqrt(2 * energies)
push_per_current = np.array([k * transport_cross_section(k, phase_shifts(k, depth))
                             for k in k_values])
thermal_weight = energies / np.cosh(x / 2) ** 2
flat = np.average(push_per_current, weights=thermal_weight)
steep = np.average(push_per_current, weights=thermal_weight * energies**2)
thermal_change = steep / flat - 1
assert abs(thermal_change) < 1e-3

# Illustrative two-group Fermi surface; all four values below are assumptions
minor_share = 0.2          # current share of minor group in the clean metal
minor_push = 0.5           # its push per current, relative to the main group
minor_extra_rate = 2.0     # its extra scattering rate, relative to main group
main_extra_nm = 15.0
main_path = 1 / (1 / clean_path_nm + 1 / main_extra_nm)
minor_path = 1 / (1 / clean_path_nm + minor_extra_rate / main_extra_nm)
shares = np.array([1 - minor_share, minor_share])
pushes = np.array([1.0, minor_push])
clean_ratio = np.average(pushes, weights=shares)
alloy_ratio = np.average(pushes, weights=shares * [main_path, minor_path])
group_change = alloy_ratio / clean_ratio - 1

force_unit = HARTREE_EV / BOHR_A * 1e6      # micro-eV per angstrom
drift = j_target / n
print(f"Electron density (rough, copper): {density_A3:.3f} 1/angstrom^3")
print(f"Temperature: {temperature:.0f} K; kT = {kT*HARTREE_EV:.4f} eV")
print(f"Current density: {current_MA_cm2:.1f} MA/cm2")
print(f"Fermi wave number: {kF/BOHR_A:.4f} 1/angstrom")
print(f"Fermi energy: {fermi_energy*HARTREE_EV:.3f} eV")
print(f"Well radius: {radius_A:.2f} angstrom")
print(f"Well depth from Friedel rule: {depth*HARTREE_EV:.3f} eV")
print("Phase shifts l=0,1,2,3: "
      + ", ".join(f"{d:.4f}" for d in delta[:4]) + " rad")
print(f"Screening charge: {screening_charge(depth):.6f} electrons")
print(f"Transport cross-section S: {S*BOHR_A**2:.4f} angstrom^2")
print(f"Push of one state, potential gradient: {gradient_push:.8f} a.u.")
print(f"Push of one state, kF^2 S: {momentum_push:.8f} a.u.")
print(f"Force/current, non-cosine disturbance: {shape_ratio:.8f} a.u.")
print(f"Force/current, -kF S: {-kF*S:.8f} a.u.")
for i, extra_nm in enumerate(extra_paths_nm):
    E_SI = fields[i] * FIELD_SI
    direct = direct_valence * fields[i]
    print(f"Case {i+1}: extra path {extra_nm:.0f} nm, "
          f"total path {paths[i]/NM:.2f} nm")
    print(f"  resistivity: {E_SI/j_SI*1e8:.3f} microohm cm")
    print(f"  field at fixed current: {E_SI/100:.3f} V/cm")
    print(f"  wind valence: {valences[i]:.3f}")
    print(f"  wind force, fixed current: {forces[i]*force_unit:.4f} "
          "micro-eV/angstrom")
    print(f"  wind force, field of case 1: "
          f"{fixed_field_forces[i]*force_unit:.4f} micro-eV/angstrom")
    print(f"  direct force, valence +1: {direct*force_unit:.4f} "
          "micro-eV/angstrom")
    print(f"  total force, fixed current: {(forces[i]+direct)*force_unit:.4f} "
          "micro-eV/angstrom")
    print(f"  direct/wind size: {100*direct/abs(forces[i]):.2f} %")
    print(f"  Joule heating: {j_SI*E_SI*1e-12:.3f} MW/cm3")
force_newton = forces[0] * HARTREE_EV * const.e / BOHR_M
print(f"Wind force at fixed current, converted: {force_newton:.3e} N")
print(f"Drift speed: {drift*VELOCITY_SI:.3f} m/s")
print(f"Drift speed / Fermi speed: {drift/kF:.2e}")
print(f"kF times shortest path: {kF*paths[-1]:.1f}")
print(f"Wave damping across well if scattering were isotropic, shortest path: "
      f"{100*(1-np.exp(-2*radius/paths[-1])):.2f} %")
print(f"Thermal change of force/current: {100*thermal_change:.5f} %")
print(f"Two groups (assumed): minor share {minor_share:.1f}, "
      f"push {minor_push:.1f}, extra rate {minor_extra_rate:.1f}")
print(f"Two groups: paths {main_path:.2f} and {minor_path:.2f} nm")
print(f"Two groups: change of force/current {100*group_change:.2f} %")
print("all tests passed")
```

Printed output:

```
Electron density (rough, copper): 0.085 1/angstrom^3
Temperature: 373 K; kT = 0.0321 eV
Current density: 1.0 MA/cm2
Fermi wave number: 1.3602 1/angstrom
Fermi energy: 7.049 eV
Well radius: 1.30 angstrom
Well depth from Friedel rule: 5.219 eV
Phase shifts l=0,1,2,3: 0.7020, 0.2522, 0.0209, 0.0010 rad
Screening charge: 1.000000 electrons
Transport cross-section S: 2.0055 angstrom^2
Push of one state, potential gradient: 3.71057410 a.u.
Push of one state, kF^2 S: 3.71057410 a.u.
Force/current, non-cosine disturbance: -5.15497624 a.u.
Force/current, -kF S: -5.15497624 a.u.
Case 1: extra path inf nm, total path 30.00 nm
  resistivity: 2.191 microohm cm
  field at fixed current: 2.191 V/cm
  wind valence: -51.139
  wind force, fixed current: -1.1207 micro-eV/angstrom
  wind force, field of case 1: -1.1207 micro-eV/angstrom
  direct force, valence +1: 0.0219 micro-eV/angstrom
  total force, fixed current: -1.0988 micro-eV/angstrom
  direct/wind size: 1.96 %
  Joule heating: 2.191 MW/cm3
Case 2: extra path 30 nm, total path 15.00 nm
  resistivity: 4.383 microohm cm
  field at fixed current: 4.383 V/cm
  wind valence: -25.570
  wind force, fixed current: -1.1207 micro-eV/angstrom
  wind force, field of case 1: -0.5603 micro-eV/angstrom
  direct force, valence +1: 0.0438 micro-eV/angstrom
  total force, fixed current: -1.0769 micro-eV/angstrom
  direct/wind size: 3.91 %
  Joule heating: 4.383 MW/cm3
Case 3: extra path 15 nm, total path 10.00 nm
  resistivity: 6.574 microohm cm
  field at fixed current: 6.574 V/cm
  wind valence: -17.046
  wind force, fixed current: -1.1207 micro-eV/angstrom
  wind force, field of case 1: -0.3736 micro-eV/angstrom
  direct force, valence +1: 0.0657 micro-eV/angstrom
  total force, fixed current: -1.0549 micro-eV/angstrom
  direct/wind size: 5.87 %
  Joule heating: 6.574 MW/cm3
Wind force at fixed current, converted: -1.796e-15 N
Drift speed: 0.734 m/s
Drift speed / Fermi speed: 4.66e-07
kF times shortest path: 136.0
Wave damping across well if scattering were isotropic, shortest path: 2.57 %
Thermal change of force/current: -0.01941 %
Two groups (assumed): minor share 0.2, push 0.5, extra rate 2.0
Two groups: paths 10.00 and 6.00 nm
Two groups: change of force/current 3.86 %
all tests passed
```
